\section*{Why the Paschen Minimum Does Not Make Nanometre Air Gaps Safe}

\section{The claim}

\textbf{Q.} The air gaps between the metal lines in my design are 3~nm wide at their narrowest, and they see at most 10~V. The Paschen curve of the gas has a minimum well above 100~V. Below the minimum no gap of any width breaks down, so no current can flow. Why should I compute anything else?

\textbf{A.} Your second sentence about the curve is about one mechanism, and your conclusion is about all of them. Let us derive the curve and see what it forbids. Take flat parallel electrodes a distance $d$ apart, with voltage $V$ and field $F=V/d$. The model gas has an electron free path $\lambda$ and an ionization voltage $V_i$, and an electron restarts from rest after each collision.

A free flight exceeds length $s$ with probability $\exp(-s/\lambda)$. The flight gains energy $eFs$, so it can end in an ionization if $s\ge V_i/F$. There are $1/\lambda$ collisions per unit length on average, and we let every sufficiently energetic one ionize. The number of ionizations per unit length is then
\begin{equation}
\alpha=\frac1\lambda\exp\left(-\frac{V_i}{F\lambda}\right).
\label{alpha}
\end{equation}

This is an average over many flights. The usual local approximation applies it at every point and to every electron, even to one just released, which must in fact travel $V_i/F$ before it can ionize. The approximation therefore overestimates the multiplication.

Let $j(x)$ be the magnitude of the electron current density, with the cathode at $x=0$. In the local approximation $dj/dx=\alpha j$, hence $j(d)=Mj(0)$ with $M=\exp(\alpha d)$. In the steady state the ions made in the gap carry the current $j(d)-j(0)=(M-1)j(0)$ to the cathode. Each ion releases $\gamma$ electrons there. If the cathode also emits $j_0$ without any help from ions,
\begin{align}
j(0)&=j_0+\gamma(M-1)j(0),\\
j(d)&=\frac{M\,j_0}{1-\gamma(M-1)}.
\label{feedback}
\end{align}
Self-sustained breakdown is the vanishing of the denominator, $\gamma(M-1)=1$. Below that point the current is finite, and it is proportional to $j_0$. It is zero if $j_0$ is zero, and the Paschen criterion does not contain $j_0$.

\section{What the minimum does forbid}

\textbf{Q.} Then where does the minimum come from, and how far is my gap from it?

\textbf{A.} The criterion gives $M=1+1/\gamma$, or $\alpha d=L$ with $L=\ln(1+1/\gamma)$. Put $y=d/\lambda$. Since $V_i/(F\lambda)=V_i y/V$,
\begin{equation}
y\,\exp\left(-\frac{V_i y}{V}\right)=L
\quad\Longrightarrow\quad
V=\frac{V_i\,y}{\ln(y/L)} .
\end{equation}
A positive finite voltage requires $y>L$. The derivative is
\begin{equation}
\frac{dV}{dy}=V_i\,\frac{\ln(y/L)-1}{[\ln(y/L)]^2},
\end{equation}
which changes from negative to positive at $\ln(y/L)=1$. With Euler's number written as $\exp(1)$,
\begin{equation}
d_{\min}=\exp(1)\,\lambda L,\qquad V_{\min}=\exp(1)\,V_iL .
\end{equation}
Choose round parameters: $\lambda=1000$~nm, $V_i=15$~V and constant $\gamma=0.01$. Then $L=\ln 101=4.615$ and
\begin{equation}
V_{\min}=2.718\times15\times4.615\ \text{V}=188\ \text{V},
\end{equation}
at a gap of about $12\,500$~nm. This is the minimum in the local approximation; following every electron from rest raises it to about 260~V, which leaves your 10~V even further below it. For $d\le\lambda L=4615$~nm the criterion has no solution at any voltage. Your 3~nm gap is far inside that region.

\textbf{Q.} That sounds even safer. The curve says that the breakdown voltage of my gap is infinite.

\textbf{A.} It says that this gas cannot sustain an avalanche there. In such a short gap even Eq.~\eqref{alpha} loses its meaning, because it assigns an ionization rate to a point without asking whether an electron has yet travelled far enough to gain the energy. Start an electron at rest at the cathode. Its first collision can ionize if it lies between $V_id/V$ and $d$. For $V>V_i$ the probability of this is
\begin{equation}
\exp\left(-\frac{V_id}{V\lambda}\right)-\exp\left(-\frac d\lambda\right)
\simeq\frac d\lambda\left(1-\frac{V_i}{V}\right),
\label{short}
\end{equation}
to first order in $d/\lambda$; later collisions contribute at second order. For $V<V_i$ the number is zero. In a test with 50~nm and 30~V, simulated flights gave 0.0242 ionizations per electron (statistical error about 0.0001), against 0.0250 from Eq.~\eqref{short} and 0.0488 from the local product $\alpha d$.

In your gap $d/\lambda=0.003$. Even if every collision ionized, $M$ would be $\exp(0.003)$, and Eq.~\eqref{feedback} would amplify the emitted current by about 0.3\%. The gas neither multiplies the current nor prevents it. What remains is $j\simeq j_0$.

\section{The current without the gas}

\textbf{Q.} But why should a cold electrode emit at all? The electrons lack the energy to leave it.

\textbf{A.} They tunnel. Let both electrodes be free-electron metals at zero temperature, with Fermi energy $E_F$ and work function $\phi$. Let $E_x$ be the energy of motion normal to the surface and $T$ the transmission probability. With two spin states per phase-space cell $h^3$, the net current density is
\begin{equation}
J=\frac{2e}{h^3}\int d^3p\;v_x\,T(E_x)\,(f_c-f_a),
\end{equation}
where $f_c$ and $f_a$ are the cathode and anode occupations. Use $v_x\,dp_x=dE_x$, and for the transverse motion $d^2p=2\pi m\,dE_\perp$. Define $\varepsilon=E_F-E_x$. Cathode states are filled for $E_\perp<\varepsilon$. The anode Fermi level is lower by $eV$, so anode states are filled for $E_\perp<\varepsilon-eV$, if that is positive. The difference is an interval of length $\min(\varepsilon,eV)$, and
\begin{equation}
J=C\int_0^{E_F}T(\varepsilon)\min(\varepsilon,eV)\,d\varepsilon,
\qquad C=\frac{4\pi me}{h^3}.
\label{supply}
\end{equation}
With energies entered in eV, $C=1.618\times10^{14}$~A\,m$^{-2}$\,eV$^{-2}$.

First leave out the image force. The barrier seen by the electron is $H-eFx$ with $H=\phi+\varepsilon$. In the semiclassical (WKB) approximation $T=\exp(-G)$, where
\begin{align}
G&=\frac{2\sqrt{2m}}{\hbar}\int_0^{x_e}\sqrt{H-eFx}\;dx\nonumber\\
&=\frac bF\left[H^{3/2}-\max(H-eV,0)^{3/2}\right],
\quad b=\frac{4\sqrt{2m}}{3e\hbar}.
\label{G}
\end{align}
The exit point $x_e$ is $H/(eF)$ if this lies inside the gap, and $d$ otherwise. The integral is elementary, since $-2(H-eFx)^{3/2}/(3eF)$ has the integrand as its derivative. With energies in eV and fields in V/nm, $b=6.831$.

\textbf{Q.} Can I see the current without doing the energy integral numerically?

\textbf{A.} Yes, approximately, when most of it comes from near the Fermi level. Expand $G\simeq G_0+\varepsilon/w$, where $G_0=G(0)$ and
\begin{equation}
\frac1w=\frac{3b}{2F}\left[\sqrt\phi-\sqrt{\max(\phi-eV,0)}\right].
\end{equation}
For $w\ll E_F$ the upper limit can be moved to infinity. Write $\min(\varepsilon,eV)$ as the integral of 1 over $0<t<eV$, $t<\varepsilon$, and exchange the order:
\begin{align}
\int_0^\infty\!\min(\varepsilon,eV)\,e^{-\varepsilon/w}d\varepsilon
&=\int_0^{eV}\!dt\int_t^\infty\! e^{-\varepsilon/w}d\varepsilon\nonumber\\
&=\int_0^{eV}\! w\,e^{-t/w}dt=w^2\left(1-e^{-eV/w}\right),
\end{align}
so that
\begin{equation}
J\simeq C\,w^2e^{-G_0}\left(1-e^{-eV/w}\right).
\label{linear}
\end{equation}
If $eV$ exceeds $\phi$ by many times $w$, then $w=2F/(3b\sqrt\phi)$ and the last bracket is practically 1. The prefactor becomes
\begin{equation}
Cw^2=\frac{4CF^2}{9b^2\phi}
=\frac{4\pi me}{h^3}\,\frac{\hbar^2e^2}{8m}\,\frac{F^2}{\phi}
=\frac{e^3F^2}{8\pi h\,\phi},
\end{equation}
where $b^2=32m/(9e^2\hbar^2)$ was used. This gives the elementary Fowler--Nordheim law,
\begin{equation}
J_{\rm FN}=\frac{e^3F^2}{8\pi h\,\phi}\exp\left(-\frac{b\phi^{3/2}}{F}\right).
\label{FN}
\end{equation}
Its first correction comes from the curvature of $G$, which is $G''(0)=3b/(4F\sqrt\phi)=1/(2\phi w)$. The integrand acquires the factor $1-\varepsilon^2/(4\phi w)$. Since $\int_0^\infty\varepsilon^3e^{-\varepsilon/w}d\varepsilon=6w^4$, compared with $w^2$ for the leading term, the relative change is $-6w^2/(4\phi w)=-3w/(2\phi)$.

\section{Your gap at 10 V}

\textbf{Q.} Put in my numbers.

\textbf{A.} Take $\phi=4.5$~eV and $E_F=8$~eV as model values. The field is $10/3=3.33$~V/nm, and $\phi^{3/2}=9.546$ in these units. Therefore
\begin{align}
G_0&=\frac{6.831\times9.546}{3.333}=19.56,\\
w&=\frac{2\times3.333}{3\times6.831\times\sqrt{4.5}}\ \text{eV}=0.153\ \text{eV}.
\end{align}
Equation~\eqref{FN} gives $1.22\times10^4$~A/m$^2$. The correction is $-1.5\times0.153/4.5=-5.1\%$, which leaves $1.15\times10^4$~A/m$^2$; the full energy integral gives $1.16\times10^4$~A/m$^2$. These are zero-temperature values; at 300~K the current is about 5\% larger. So a current flows at about one nineteenth of the 188~V found for the Paschen minimum.

\textbf{Q.} Could the gas be taking part after all?

\textbf{A.} Not by impact ionization of ground-state molecules. With the image force left out, an electron from the Fermi level has kinetic energy $eFx-\phi$ at position $x$ beyond the barrier, at most $10-4.5=5.5$~eV before it enters the anode. The model gas requires 15~eV. In this model, therefore, $M=1$ at 10~V. Pumping the gas out would not stop the current either, because Eq.~\eqref{supply} contains no gas property.

\textbf{Q.} You used a semiclassical transmission and a bare barrier. How much of the answer depends on that?

\textbf{A.} The first point can be settled by solving the wave equation for the same barrier. With $s=(2meF/\hbar^2)^{1/3}$ and $\xi=s[H/(eF)-x]$, it becomes $d^2\psi/d\xi^2=\xi\psi$, whose solutions are the Airy functions. Let the wave leaving at $x=d$ have unit amplitude and wave number $k_a$. Continuity of $\psi$ and $\psi'$ fixes the solution back to $x=0$. There the incident amplitude is $A=\frac12[\psi+\psi'/(ik_c)]$, with $k_c$ the cathode wave number, and the ratio of fluxes is $T=(k_a/k_c)/|A|^2$. Here $\hbar^2k_c^2/2m=E_F-\varepsilon$, and $k_a$ has $eV$ added on the right. The current becomes $2.4\times10^4$~A/m$^2$, larger than the WKB value by a factor of 2.1.

The image force matters more. An electron at $x$ between two conducting planes has images of opposite charge at $2nd-x$ for all integers $n$, and of equal charge at $2nd+x$ for $n\neq0$. Their distances from it are $|2nd-2x|$ and $2|n|d$. The energy carries a factor $\frac12$ because the induced charge grows in proportion to the electron's own charge. With $z=x/d$ and the terms $\pm n$ grouped,
\begin{align}
U&=-\frac{e^2}{16\pi\epsilon_0d}
\left[\frac1z+\sum_{n=1}^\infty\left(\frac1{n-z}+\frac1{n+z}-\frac2n\right)\right]\nonumber\\
&=\frac{e^2}{16\pi\epsilon_0d}\left[\psi_0(z)+\psi_0(1-z)+2\gamma_E\right].
\label{image}
\end{align}
The second line uses the digamma series $\psi_0(1+z)=-\gamma_E+\sum_{n\ge1}[1/n-1/(n+z)]$, the same series with $-z$, and $\psi_0(1+z)=\psi_0(z)+1/z$; $\gamma_E$ is Euler's constant. Equation~\eqref{image} was tested against an integral solution of Poisson's equation, which also confirms the grouping.

Each bracket in the sum is positive, because $2n/(n^2-z^2)>2/n$. Hence $U<0$ throughout the gap, and adding it to the barrier lowers $G$. In the middle of your gap $U=-0.33$~eV, and it is much stronger near the surfaces. The WKB current rises to $4.5\times10^6$~A/m$^2$, about 390 times the bare-barrier WKB value (solving the wave equation with the image potential cut off at the band bottoms gives $4.3\times10^6$~A/m$^2$, about 180 times the matched bare-barrier value). The classical image potential is itself doubtful within atomic distances of a metal, so this is a model result of uncertain size, but its sign is clear.

\textbf{Q.} Would the electrons in flight not screen the field at such a current?

\textbf{A.} Estimate it. Acceleration from rest over the whole gap takes $\tau=d\sqrt{2m/(eV)}$. The charge in transit per area is about $J\tau$, and it changes the field by at most about $J\tau/\epsilon_0$. For the larger current this is $5\times10^{-7}$ of the applied field.

\section{Lower voltage and wider gaps}

\textbf{Q.} At 1~V the electron cannot even reach the vacuum level inside the gap. Surely field emission is then impossible?

\textbf{A.} Fowler--Nordheim emission is, but direct tunnelling from metal to metal is not. For $eV<\phi$ the barrier extends across the whole gap, and the second term in Eq.~\eqref{G} must be kept. At 1~nm and 1~V,
\begin{equation}
G_0=6.831\,(4.5^{3/2}-3.5^{3/2})=20.48,
\end{equation}
and $w=0.390$~eV. Equation~\eqref{linear} gives $2.9\times10^4$~A/m$^2$, and the full WKB integral $3.2\times10^4$~A/m$^2$. Exact matching raises this to $1.2\times10^5$~A/m$^2$. These values are for the bare barrier; with the image force the WKB current is $5\times10^7$~A/m$^2$. Using Eq.~\eqref{FN} here would give $1.6\times10^{-17}$~A/m$^2$, because it continues the triangular barrier far beyond the anode.

\textbf{Q.} So every nanometre-scale gap leaks, whatever the voltage?

\textbf{A.} No, that would be the opposite error. Keep 1~V and widen the gap to 20~nm. At fixed voltage $F\propto1/d$, so $G_0$ grows in proportion to $d$, to about $20\times20.48\simeq410$. The computed $J$ is near $10^{-167}$~A/m$^2$, or $10^{-161}$~A/m$^2$ with the image force. These numbers mean zero. They are for zero temperature; at 300~K thermal emission over the barrier is far larger than this, yet still below $10^{-59}$~A/m$^2$. The ideal gap is safe at that voltage because electron emission is negligible, not because 1~V lies below the Paschen minimum.

\textbf{Q.} What voltage limit should replace the minimum?

\textbf{A.} First choose a tolerable current density, say $J^*=1$~A/m$^2$. Setting Eq.~\eqref{FN} equal to $J^*$ gives a field $F^*=2.31$~V/nm. As long as the barrier is triangular, the WKB current without the image force depends on $V$ and $d$ through $F$ alone, so the onset voltage is
\begin{equation}
V_{\rm on}\simeq F^*d .
\end{equation}
For 3~nm this is 6.9~V without the image force; the WKB calculation with it gives 5.4~V. For 10~nm the two values are 23 and 19~V. At 2~nm they separate strongly, 4.6 against 1.9~V, and the second lies below $\phi/e$, where the linear rule no longer applies.

The choice of $J^*$ has a mild effect. From Eq.~\eqref{FN},
\begin{equation}
\frac{d\ln J_{\rm FN}}{d\ln F}=2+\frac{b\phi^{3/2}}{F}\simeq30
\end{equation}
at $F^*$, so a tenfold change in $J^*$ moves $F^*$ by about $2.3/30$, or 8\%. Exact matching makes $J$ depend on $d$ even at fixed $F$, through reflection at the anode, and at $F^*$ its ratio to the WKB current ranges at least from about 0.6 to 4 for gaps between 2.2 and 6~nm. Even a factor of 4 in $J$ shifts the onset by only about 5\%, and for gaps of 2, 3 and 5~nm exact matching lowers it by about 1.5\%.

\textbf{Q.} At what gap does the Paschen minimum become the lower of the two voltages?

\textbf{A.} Emission reaches $J^*$ below $V_{\min}$ when
\begin{equation}
d<\frac{V_{\min}}{F^*}=\frac{188}{2.31}\ \text{nm}\simeq81\ \text{nm}.
\end{equation}
With the image force the boundary is 98~nm. These belong to the chosen gas, work function and current limit, and to the local approximation for $V_{\min}$; a higher minimum moves the boundary to wider gaps. Even there the gap is far below 4615~nm, so wider gaps do not at once begin to follow the Paschen curve. The comparison merely shows where the number $V_{\min}$ ceases to lie above the emission onset.

\textbf{Q.} Does reaching $J^*$ mean that my insulation is destroyed?

\textbf{A.} It means that it conducts. Destruction needs a further process, such as heating, movement of electrode atoms, or ions that strengthen the cathode field, and none of these is in the calculation. Nor are surface roughness, adsorbed layers, and leakage along the solid walls of the gap. The walls may also break down themselves: 3.33~V/nm is above the breakdown field of common solid insulators such as silicon dioxide, which is roughly 1~V/nm. A protrusion that raises the local field lowers the onset voltage there, so the flat-electrode value is not a guaranteed safe limit. For your 3~nm gap at 10~V the conclusion does not need those additions: with $\phi=4.5$~eV the ideal gap already exceeds the chosen leakage limit by four orders of magnitude with the bare barrier. A larger work function reduces this margin quickly, because $\phi^{3/2}$ stands in the exponent of Eq.~\eqref{FN}. The remaining values and checks are in the numerical output.

\textbf{Q.} Then I used the minimum for a question it does not answer. It tells me when the gas can keep a discharge alive. For my gap I must ask how many electrons the metal sends across.

\section*{Numbers as computed}
\begin{verbatim}
Free path 1000 nm; ionization voltage 15 V; gamma 0.01
Work function 4.5 eV; Fermi energy 8.0 eV
Leakage limit J* = 1 A/m^2
ln(1+1/gamma) = 4.6151
Paschen minimum = 188.2 V at gap 12545 nm
No avalanche solution at or below gap 4615 nm
alpha at 0.015 V/nm: formula 3.6788e-04 /nm
alpha at same field: simulated 3.6817e-04 /nm
Feedback test, alpha*d = 3: formula 24.823
Feedback test: discretized continuity 24.824
Short-gap test: gap 50 nm, voltage 30 V
  ionizations per electron, simulated 0.0242
  short-gap formula 0.0250; local alpha*d 0.0488
Constant b = 6.8309 V/nm/eV^1.5
Constant C = 1.6183e+14 A/m^2/eV^2
Constant a = e^3/(8 pi h) = 1.5414e+12 A/m^2 eV/(V/nm)^2
Main case: gap 3 nm, voltage 10 V
  field 3.333 V/nm; d/free path 0.0030
  upper bound on gas gain with feedback 1.00303
  largest kinetic energy before anode 5.5 eV
  exponent G0 19.562; decay energy w 0.1534 eV
  Fowler-Nordheim J 1.2154e+04 A/m^2
  with first correction 1.1533e+04 A/m^2
  space-charge field / applied field < 4.9e-07
J in A/m^2: WKB plain | exact plain | WKB with image
  3 nm, 10 V: 1.159e+04 | 2.435e+04 | 4.492e+06
  3 nm, 6 V: 9.215e-03 | 3.100e-02 | 1.793e+01
  1 nm, 1 V: 3.223e+04 | 1.199e+05 | 5.344e+07
Exact/WKB ratio, same cases: 2.10, 3.36, 3.72
Image/plain WKB ratio, same cases: 388, 1.95e+03, 1.66e+03
1 nm, 1 V: G0 20.479; w 0.3896 eV
1 nm, 1 V: linearized J 2.895e+04 A/m^2
1 nm, 1 V: misapplied Fowler-Nordheim 1.64e-17 A/m^2
20 nm, 1 V: log10(J / (A/m^2)) plain -167.1
20 nm, 1 V: log10(J / (A/m^2)) image -161.3
Image energy at middle of 3 nm gap -0.3327 eV
Fowler-Nordheim field for J*: F* = 2.3095 V/nm
Onset voltage for J*: plain | image | F* d
  2 nm: 4.588 V | 1.902 V | 4.619 V
  3 nm: 6.936 V | 5.426 V | 6.929 V
  10 nm: 23.121 V | 19.142 V | 23.095 V
  30 nm: 69.364 V | 57.474 V | 69.286 V
Gap where onset = Paschen minimum: plain 81.4 nm
Same gap with image barrier: 98.2 nm
Estimate V_min/F* = 81.5 nm
\end{verbatim}
